# Why auxiliary-field Monte Carlo needs no locality approximation for nonlocal pseudopotentials: verification in Python

```python
"""
Result under test: a nonlocal pseudopotential is a one-body matrix v_nl, and
exp(-tau V_nl) maps a determinant with orbital matrix W to the determinant
with orbital matrix expm(-tau v_nl) W. Auxiliary-field Monte Carlo therefore
uses V_nl without a locality approximation.

Model: two up and one down electron on a 1D grid, hartree atomic units.
h = kinetic + local well + v_nl; vee is the pair repulsion on the grid.
Walker columns are (up, up, down). The many-electron reference is built in
the basis of ordered up positions i<j and a down position k.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm

rng = np.random.default_rng(2024)

# One-particle model
M, spacing, charge = 11, 0.8, 3.0
d_even, d_odd, width = 0.6, 0.3, 0.6
x = (np.arange(M) - M // 2) * spacing
one = np.eye(M)
kinetic = (2*one - np.eye(M, k=1) - np.eye(M, k=-1)) / (2*spacing**2)
h_local = kinetic - np.diag(charge / np.sqrt(x**2 + 1))
b_even = np.exp(-x**2 / (2*width**2))
b_odd = x * b_even
b_even /= np.linalg.norm(b_even)
b_odd /= np.linalg.norm(b_odd)
v_nl = d_even*np.outer(b_even, b_even) + d_odd*np.outer(b_odd, b_odd)
h = h_local + v_nl
vee = 1 / np.sqrt((x[:, None] - x[None, :])**2 + 1)

# Many-electron space from the first-quantized definition
pairs = np.array(list(combinations(range(M), 2)))
pi, pj = pairs.T
n_pairs = len(pairs)
antisym = np.zeros((M*M, n_pairs))
antisym[pi*M + pj, np.arange(n_pairs)] = 1/np.sqrt(2)
antisym[pj*M + pi, np.arange(n_pairs)] = -1/np.sqrt(2)


def many_body(matrix):
    """Sum of a one-electron operator over all three electrons."""
    two_up = antisym.T @ (np.kron(matrix, one) + np.kron(one, matrix)) @ antisym
    return np.kron(two_up, one) + np.kron(np.eye(n_pairs), matrix)


def det_vector(w):
    """Amplitudes of the determinant with orbital columns w."""
    minors = w[pi, 0]*w[pj, 1] - w[pi, 1]*w[pj, 0]
    return np.kron(minors, w[:, 2])


pair_energy = (vee[pi, pj][:, None] + vee[pi] + vee[pj]).ravel()
occupation = np.repeat(one[pi] + one[pj], M, axis=0) + np.tile(one, (n_pairs, 1))
V_nl = many_body(v_nl)
H_local_free = many_body(h_local)
H_free = H_local_free + V_nl
H = H_free + np.diag(pair_energy)
dimension = len(H)
levels, states = np.linalg.eigh(H)
e_exact = levels[0]
e_free = np.linalg.eigvalsh(H_free)[0]


# Two trial determinants, both made without the nonlocal potential
def lowest_orbitals(matrix):
    return np.linalg.eigh(matrix)[1][:, [0, 1, 0]]


trial_bare = lowest_orbitals(h_local)
density = np.sum(trial_bare**2, axis=1)
for _ in range(100):
    trial_hartree = lowest_orbitals(h_local + np.diag(vee @ density))
    density = 0.5*density + 0.5*np.sum(trial_hartree**2, axis=1)
trial = trial_hartree
nbar = np.sum(trial**2, axis=1)
psi_t = det_vector(trial)
ground_overlap = abs(psi_t @ states[:, 0])
assert ground_overlap > 0.5

# Determinant mapping, for v_nl and for a general complex matrix
tau_map = 0.5
w_random = rng.normal(size=(M, 3)) + 1j*rng.normal(size=(M, 3))
complex_matrix = 0.3*(rng.normal(size=(M, M)) + 1j*rng.normal(size=(M, M)))
map_errors = []
for matrix in (v_nl, complex_matrix):
    left = expm(-tau_map*many_body(matrix)) @ det_vector(w_random)
    right = det_vector(expm(-tau_map*matrix) @ w_random)
    map_errors.append(np.linalg.norm(left - right) / np.linalg.norm(left))
assert max(map_errors) < 1e-10


def spin_rank_ratio(vector):
    """Second over first singular value; zero if up and down parts factorize.

    This is necessary for a single determinant, but not sufficient.
    """
    s = np.linalg.svd(vector.reshape(n_pairs, M), compute_uv=False)
    return s[1] / s[0]


ratio_nl = spin_rank_ratio(expm(-tau_map*V_nl) @ psi_t)
ratio_ee = spin_rank_ratio(np.exp(-tau_map*pair_energy) * psi_t)
assert ratio_nl < 1e-12 and ratio_ee > 1e-3

# Gaussian field average against the direct pair repulsion
tau = 0.05
chol = np.linalg.cholesky(vee)
nodes, weights = np.polynomial.hermite_e.hermegauss(24)
weights = weights / np.sqrt(2*np.pi)
coupling = (occupation - nbar) @ chol
average = np.prod(np.exp(1j*np.sqrt(tau)*coupling[:, :, None]*nodes) @ weights,
                  axis=1)
remainder = (occupation @ (vee @ nbar) - 0.5*nbar @ vee @ nbar
             - 0.5*occupation @ np.diag(vee))
field_error = np.max(np.abs(average*np.exp(-tau*remainder)
                            / np.exp(-tau*pair_energy) - 1))
assert field_error < 1e-10


# Mixed estimators from the one-body Green function
def estimators(w):
    """w has shape (walkers, M, 3); returns overlap, energy, V_nl."""
    t_up, t_dn = trial[:, :2], trial[:, 2:]
    s_up, s_dn = t_up.T @ w[:, :, :2], t_dn.T @ w[:, :, 2:]
    g_up = w[:, :, :2] @ np.linalg.inv(s_up) @ t_up.T
    g_dn = w[:, :, 2:] @ np.linalg.inv(s_dn) @ t_dn.T
    g = g_up + g_dn
    n = np.diagonal(g, axis1=1, axis2=2)
    energy = np.sum(h.T * g, axis=(1, 2)) + 0.5*np.sum((n @ vee)*n, axis=1)
    for gs in (g_up, g_dn):
        energy = energy - 0.5*np.sum(vee*gs*gs.transpose(0, 2, 1), axis=(1, 2))
    nonlocal_part = np.sum(v_nl.T * g, axis=(1, 2))
    return np.linalg.det(s_up)*s_dn[:, 0, 0], energy, nonlocal_part


overlap, energy, nonlocal_part = estimators(w_random[None])
vector = det_vector(w_random)
assert np.isclose(overlap[0], psi_t @ vector, rtol=1e-9)
assert np.isclose(energy[0], (psi_t @ H @ vector)/(psi_t @ vector), rtol=1e-8)
assert np.isclose(nonlocal_part[0], (psi_t @ V_nl @ vector)/(psi_t @ vector),
                  rtol=1e-8)

# Signs of the coordinate-space kernel
kernel_local = expm(-tau*(H_local_free + np.diag(pair_energy)))
kernel_full = expm(-tau*H)
min_local, min_full = kernel_local.min(), kernel_full.min()
assert min_local > -1e-12 and min_full < -1e-4


# Ground energy after the locality replacement
def locality_energy(orbitals, repulsion):
    psi = det_vector(orbitals)
    psi = psi * np.sign(psi[np.argmax(np.abs(psi))])
    assert psi.min() > 0
    v_replaced = (V_nl @ psi) / psi
    return np.linalg.eigvalsh(H_local_free + np.diag(repulsion + v_replaced))[0]


trials = {"bare": trial_bare, "Hartree": trial_hartree}
loc_free = {k: locality_energy(t, 0*pair_energy) for k, t in trials.items()}
loc_full = {k: locality_energy(t, pair_energy) for k, t in trials.items()}
assert all(abs(e - e_free) > 1e-4 for e in loc_free.values())
assert all(abs(e - e_exact) > 1e-4 for e in loc_full.values())
assert abs(loc_full["bare"] - loc_full["Hartree"]) > 1e-4

# Without repulsion: one determinant, no random fields
single = {}
step_matrix = expm(-h)
for name, start in trials.items():
    up, down = start[:, :2], start[:, 2:]
    for _ in range(100):
        up = np.linalg.qr(step_matrix @ up)[0]
        down = np.linalg.qr(step_matrix @ down)[0]
    single[name] = sum(
        np.trace(h @ w @ np.linalg.inv(t.T @ w) @ t.T)
        for w, t in ((up, start[:, :2]), (down, start[:, 2:])))
    assert abs(single[name] - e_free) < 1e-8

# Field-averaged propagation in the many-electron space
h_shifted = h + np.diag(vee @ nbar)
H_shifted = many_body(h_shifted)
pair_rest = pair_energy - occupation @ (vee @ nbar)


def averaged_projection(dt, total_time):
    half = expm(-0.5*dt*H_shifted)
    middle = np.exp(-dt*pair_rest)
    v = psi_t.copy()
    for _ in range(round(total_time/dt)):
        v = half @ (middle * (half @ v))
        v /= np.linalg.norm(v)
    norm = psi_t @ v
    return (psi_t @ H @ v)/norm, (psi_t @ V_nl @ v)/norm


e_long = averaged_projection(tau, 60.0)[0]
e_long_half = averaged_projection(tau/2, 60.0)[0]
step_ratio = (e_long - e_exact) / (e_long_half - e_exact)
assert 3.5 < step_ratio < 4.5

# Unconstrained auxiliary-field Monte Carlo
beta, blocks, per_block = 2.0, 20, 2000
steps = round(beta/tau)
e_step, vnl_step = averaged_projection(tau, beta)
coeff = states.T @ psi_t
decay = coeff**2 * np.exp(-beta*(levels - e_exact))
e_continuous = np.sum(decay*levels) / np.sum(decay)
half_step = expm(-0.5*tau*h_shifted)
sums = np.zeros((blocks, 3))
abs_weight = 0.0
for block in range(blocks):
    w = np.repeat(trial[:, None, :], per_block, axis=1).astype(complex)
    phase = np.zeros(per_block)
    for _ in range(steps):
        w = (half_step @ w.reshape(M, -1)).reshape(w.shape)
        angle = np.sqrt(tau) * (chol @ rng.normal(size=(M, per_block)))
        w *= np.exp(1j*angle)[:, :, None]
        phase -= nbar @ angle
        w = (half_step @ w.reshape(M, -1)).reshape(w.shape)
    overlap, energy, nonlocal_part = estimators(w.transpose(1, 0, 2))
    weight = overlap * np.exp(1j*phase)
    abs_weight += np.sum(np.abs(weight))
    sums[block] = [np.sum(weight).real, np.sum(weight*energy).real,
                   np.sum(weight*nonlocal_part).real]
total = sums.sum(axis=0)
mc_energy, mc_vnl = total[1:] / total[0]
left_out = total - sums
jack = left_out[:, 1:] / left_out[:, :1]
mc_error, vnl_error = np.sqrt((blocks - 1)*np.var(jack, axis=0))
mean_sign = total[0] / abs_weight
assert mc_error < 0.03 and abs(mc_energy - e_step) < 5*mc_error
assert vnl_error < 0.03 and abs(mc_vnl - vnl_step) < 5*vnl_error

# Report
print(f"grid points: {M}; spacing: {spacing} bohr; well charge: {charge}")
print("softening length of well and repulsion: 1 bohr")
print(f"channel strengths even, odd: {d_even}, {d_odd} hartree")
print(f"projector width: {width} bohr")
print(f"many-electron dimension: {dimension}")
print(f"v_nl at x=0,0: {v_nl[M//2, M//2]:.5f} hartree")
print(f"v_nl at x=-0.8,+0.8 bohr: {v_nl[M//2-1, M//2+1]:.5f} hartree")
print(f"mapping time: {tau_map} 1/hartree")
print(f"relative mapping error, v_nl: {map_errors[0]:.1e}")
print(f"relative mapping error, complex matrix: {map_errors[1]:.1e}")
print(f"singular-value ratio after exp(-tau V_nl): {ratio_nl:.1e}")
print(f"singular-value ratio after exp(-tau V_ee): {ratio_ee:.5f}")
print(f"relative field-average error: {field_error:.1e}")
print(f"time step: {tau} 1/hartree")
print(f"smallest kernel element without V_nl: {min_local:.2e}")
print(f"smallest kernel element with V_nl: {min_full:.6f}")
print(f"no repulsion, exact energy: {e_free:.6f} hartree")
for name in trials:
    print(f"no repulsion, one determinant, {name} trial: {single[name]:.6f} hartree")
    print(f"no repulsion, locality, {name} trial: {loc_free[name]:.6f} hartree")
    print(f"  locality error: {1000*(loc_free[name]-e_free):.3f} millihartree")
print(f"with repulsion, exact energy: {e_exact:.6f} hartree")
for name in trials:
    print(f"with repulsion, locality, {name} trial: {loc_full[name]:.6f} hartree")
    print(f"  locality error: {1000*(loc_full[name]-e_exact):.3f} millihartree")
print(f"Hartree trial overlap with exact ground state: {ground_overlap:.5f}")
print(f"long projection, step {tau}: {e_long:.6f} hartree")
print(f"long projection, step {tau/2}: {e_long_half:.6f} hartree")
print(f"ratio of the two time-step errors: {step_ratio:.3f}")
print(f"Monte Carlo: beta {beta} 1/hartree, {steps} steps, {blocks*per_block} walkers")
print(f"exact mixed energy at beta, zero step: {e_continuous:.6f} hartree")
print(f"exact mixed energy at beta, same step: {e_step:.6f} hartree")
print(f"Monte Carlo mixed energy: {mc_energy:.5f} +/- {mc_error:.5f} hartree")
print(f"exact mixed V_nl at beta, same step: {vnl_step:.6f} hartree")
print(f"Monte Carlo mixed V_nl: {mc_vnl:.5f} +/- {vnl_error:.5f} hartree")
print(f"real weight sum over absolute weight sum: {mean_sign:.4f}")
print("verified")
```

Running it gives:

```
grid points: 11; spacing: 0.8 bohr; well charge: 3.0
softening length of well and repulsion: 1 bohr
channel strengths even, odd: 0.6, 0.3 hartree
projector width: 0.6 bohr
many-electron dimension: 605
v_nl at x=0,0: 0.44788 hartree
v_nl at x=-0.8,+0.8 bohr: -0.07146 hartree
mapping time: 0.5 1/hartree
relative mapping error, v_nl: 5.1e-16
relative mapping error, complex matrix: 7.7e-16
singular-value ratio after exp(-tau V_nl): 3.1e-16
singular-value ratio after exp(-tau V_ee): 0.06471
relative field-average error: 6.7e-16
time step: 0.05 1/hartree
smallest kernel element without V_nl: 4.45e-54
smallest kernel element with V_nl: -0.003157
no repulsion, exact energy: -4.918427 hartree
no repulsion, one determinant, bare trial: -4.918427 hartree
no repulsion, locality, bare trial: -4.909662 hartree
  locality error: 8.765 millihartree
no repulsion, one determinant, Hartree trial: -4.918427 hartree
no repulsion, locality, Hartree trial: -4.916958 hartree
  locality error: 1.469 millihartree
with repulsion, exact energy: -3.213787 hartree
with repulsion, locality, bare trial: -3.185605 hartree
  locality error: 28.182 millihartree
with repulsion, locality, Hartree trial: -3.203270 hartree
  locality error: 10.517 millihartree
Hartree trial overlap with exact ground state: 0.94995
long projection, step 0.05: -3.213782 hartree
long projection, step 0.025: -3.213785 hartree
ratio of the two time-step errors: 3.998
Monte Carlo: beta 2.0 1/hartree, 40 steps, 40000 walkers
exact mixed energy at beta, zero step: -3.198718 hartree
exact mixed energy at beta, same step: -3.198713 hartree
Monte Carlo mixed energy: -3.19831 +/- 0.00011 hartree
exact mixed V_nl at beta, same step: 1.030252 hartree
Monte Carlo mixed V_nl: 1.03055 +/- 0.00013 hartree
real weight sum over absolute weight sum: 0.9817
verified
```
